# Critical thickness for a gliding partial with stacking-fault energy: test program

```python
"""Critical thickness of a coherent (001) film for a gliding Shockley partial.

Result under test: the energy change per unit length of misfit line is
    dE(h) = A ln(h/r0) + gamma h/sin(phi) - M eps b_m h,
so h_c = -(A/G) W_{-1}(-G r0/A), G = M eps b_m - gamma/sin(phi), and no
solution with h > r0 exists for eps <= eps_min = gamma/(M b_m sin(phi)).
h: film thickness; eps: misfit strain; M: biaxial modulus; b_m: in-plane edge
component of the Burgers vector b; phi: angle of glide plane to film plane;
gamma: stacking-fault energy; A: line-energy coefficient; r0 = |b|/alpha: core
cutoff. All internal quantities are in SI units.
"""
import itertools
import numpy as np
from scipy.constants import e as e_charge, k as k_boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw

pi = np.pi
nm = 1e-9
# Rough typical values for CdTe and a chosen strain
a = 0.65 * nm
C11, C12, C44 = 54e9, 37e9, 20e9
gamma = 0.010
alpha = 2.0
strain = 0.010
full_misfit = 0.06          # rough ZnTe-CdTe lattice mismatch
x_zn = strain / full_misfit

# Geometry: glide-plane normal, line direction, in-plane normal to the line
normal = np.array([1, 1, 1]) / np.sqrt(3)
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.array([1, 1, 0]) / np.sqrt(2)
sinphi = np.sqrt(1 - normal[2]**2)
b90 = a / 6 * np.array([1, 1, -2])
b30 = a / 6 * np.array([-2, 1, 1])
b60 = a / 2 * np.array([0, 1, -1])
size = np.linalg.norm

# Elastic constants: cubic tensor and isotropic (Hill) averages
I3 = np.eye(3)


def isotropic_tensor(lam, mu_):
    return (lam * np.einsum('ij,kl->ijkl', I3, I3)
            + mu_ * (np.einsum('ik,jl->ijkl', I3, I3)
                     + np.einsum('il,jk->ijkl', I3, I3)))


C = isotropic_tensor(C12, C44)
for i in range(3):
    C[i, i, i, i] = C11
mu_voigt = (C11 - C12 + 3 * C44) / 5
mu_reuss = 5 * (C11 - C12) * C44 / (4 * C44 + 3 * (C11 - C12))
mu = (mu_voigt + mu_reuss) / 2
bulk = (C11 + 2 * C12) / 3
nu = (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))
M = C11 + C12 - 2 * C12**2 / C11


# Derived formulas
def line_coefficient(b):
    cosbeta = b @ line / size(b)
    return mu * (b @ b) * (1 - nu * cosbeta**2) / (4 * pi * (1 - nu))


def critical_thickness(eps, A, bm, r0, fault, modulus=M):
    G = modulus * eps * bm - fault / sinphi
    return float((-(A / G) * lambertw(-G * r0 / A, -1)).real)


A90, A30, A60 = (line_coefficient(b) for b in (b90, b30, b60))
m90, m30, m60 = (abs(b @ across) for b in (b90, b30, b60))
r90, r30, r60 = (size(b) / alpha for b in (b90, b30, b60))
eps_min = gamma / (M * m90 * sinphi)
eps_min30 = gamma / (M * m30 * sinphi)
eps_max = eps_min + A90 / (np.e * M * m90 * r90)


# Test 1: work of the misfit stress, from tractions and from film relaxation
def complete_strain(in_plane):
    s = in_plane.copy()
    s[2, 2] = -np.einsum('ij,ij', C[2, 2], in_plane) / C[2, 2, 2, 2]
    return s


def film_energy(in_plane):
    s = complete_strain(in_plane)
    return 0.5 * np.einsum('ij,ijkl,kl', s, C, s)


def stress(eps):
    return np.einsum('ijkl,kl->ij', C, complete_strain(np.diag([eps, eps, 0.0])))


base = np.diag([strain, strain, 0.0])
d = 1e-5
slope = (film_energy(base + d * np.outer(across, across))
         - film_energy(base - d * np.outer(across, across))) / (2 * d)
for b in (b90, b60):
    traction_work = b @ stress(strain) @ normal / sinphi
    assert abs(traction_work / (slope * (b @ across)) - 1) < 1e-7
    assert abs(traction_work / (M * strain * abs(b @ across)) - 1) < 1e-10
assert abs(b30 @ stress(-strain) @ normal / sinphi
           / (M * strain * m30) - 1) < 1e-10


# Test 2: force on a line below a free surface, by cancelling surface tractions
# Unit shear modulus and Burgers vector; s runs along the surface.
depth, nu_test = 1.7, 0.3
D = 1 / (2 * pi * (1 - nu_test))


def stress_xx_parallel_edge(s):
    q2 = s * s + depth**2
    p = D * depth * (s * s - depth**2) / q2**2
    q = -D * s * (s * s - depth**2) / q2**2
    return 2 / pi * (p * s * s * depth - q * s**3) / q2**2


def stress_xy_normal_edge(s):
    q2 = s * s + depth**2
    p = -D * s * (s * s + 3 * depth**2) / q2**2
    q = D * depth * (s * s - depth**2) / q2**2
    return 2 / pi * (-p * s * depth**2 + q * s * s * depth) / q2**2


def stress_xz_screw(s):
    q2 = s * s + depth**2
    t = -s / (2 * pi * q2)
    return -t * s / (pi * q2)


for field, factor in ((stress_xx_parallel_edge, 1 / (1 - nu_test)),
                      (stress_xy_normal_edge, 1 / (1 - nu_test)),
                      (stress_xz_screw, 1.0)):
    force = quad(field, -np.inf, np.inf)[0]
    assert abs(force * 4 * pi * depth / factor - 1) < 1e-7


# Test 3: line coefficient from an angular integral of the stiffness tensor
def energy_tensor(stiffness, points=180):
    e1, e2 = across, np.cross(line, across)
    total = np.zeros((3, 3))
    for w in np.arange(points) * pi / points:
        m = np.cos(w) * e1 + np.sin(w) * e2
        n = -np.sin(w) * e1 + np.cos(w) * e2
        Q = np.einsum('ijkl,j,l->ik', stiffness, m, m)
        R = np.einsum('ijkl,j,l->ik', stiffness, m, n)
        T = np.einsum('ijkl,j,l->ik', stiffness, n, n)
        total += Q - R @ np.linalg.solve(T, R.T)
    return total / points


L_iso = energy_tensor(isotropic_tensor(bulk - 2 * mu / 3, mu))
L_cubic = energy_tensor(C)
for b, A in ((b90, A90), (b30, A30), (b60, A60)):
    assert abs(b @ L_iso @ b / (4 * pi) / A - 1) < 1e-9

# Test 4: which sense of slip makes a close-packed fault
neighbours = []
for i, j, k in itertools.product(range(-4, 5), repeat=3):
    if (i + j + k) % 2 == 0 and i + j + k == 2:
        neighbours.append(a / 2 * np.array([i, j, k]))
neighbours = np.array(neighbours)


def closest(shift):
    return np.min(np.linalg.norm(neighbours + shift, axis=1))


for b in (b90, b30):
    assert abs(closest(b) / (a / np.sqrt(2)) - 1) < 1e-10
    assert abs(closest(-b) / (a / np.sqrt(3)) - 1) < 1e-10
assert b90 @ stress(strain) @ normal > 0 > b30 @ stress(strain) @ normal


# Test 5: roots and limits from the total energy built from tensors
def energy_change(h, eps, b, fault):
    elastic_line = b @ L_iso @ b / (4 * pi) * np.log(h * alpha / size(b))
    release = b @ stress(eps) @ normal * h / sinphi
    return elastic_line + fault * h / sinphi - release


for eps in (0.0025, 0.005, 0.01, 0.02):
    for b, A, bm, r0, g in ((b90, A90, m90, r90, gamma),
                            (b60, A60, m60, r60, 0.0)):
        G = M * eps * bm - g / sinphi
        root = brentq(energy_change, A / G, 1e-3, args=(eps, b, g), xtol=1e-18)
        assert abs(root / critical_thickness(eps, A, bm, r0, g) - 1) < 1e-7
root30 = brentq(energy_change, A30 / (M * strain * m30 - gamma / sinphi), 1e-3,
                args=(-strain, b30, gamma), xtol=1e-18)
h30 = critical_thickness(strain, A30, m30, r30, gamma)
assert abs(root30 / h30 - 1) < 1e-7

# Very thick film: smallest strain that can drive each partial
limit90 = brentq(lambda s: energy_change(1.0, s, b90, gamma), 0, 0.05, xtol=1e-15)
limit30 = brentq(lambda s: energy_change(1.0, -s, b30, gamma), 0, 0.05, xtol=1e-15)
assert abs(limit90 / (3 * np.sqrt(3) * gamma / (M * a)) - 1) < 1e-5
assert abs(limit90 / eps_min - 1) < 1e-5
assert abs(limit30 / (2 * eps_min) - 1) < 1e-5
wide = np.geomspace(1.001 * r90, 1.0, 20000)
assert np.all(energy_change(wide, 0.999 * eps_min, b90, gamma) > 0)
assert np.any(energy_change(wide, 1.001 * eps_min, b90, gamma) < 0)
thin = np.geomspace(r90, 100 * r90, 20000)
assert np.all(energy_change(thin, 1.001 * eps_max, b90, gamma) < 0)
assert np.any(energy_change(thin, 0.999 * eps_max, b90, gamma) > 0)


# Competition with the perfect dislocation, treated as a compact (unsplit) line
def strain_at(h, A, bm, r0, fault):
    return fault / (M * bm * sinphi) + A * np.log(h / r0) / (M * bm * h)


h90 = critical_thickness(strain, A90, m90, r90, gamma)
h90_free = critical_thickness(strain, A90, m90, r90, 0.0)
h60 = critical_thickness(strain, A60, m60, r60, 0.0)
h_cross = brentq(lambda h: strain_at(h, A90, m90, r90, gamma)
                 - strain_at(h, A60, m60, r60, 0.0), 5 * nm, 1000 * nm)
eps_cross = strain_at(h_cross, A90, m90, r90, gamma)
for eps, sign in ((0.9 * eps_cross, 1), (1.1 * eps_cross, -1)):
    roots = [brentq(energy_change, 3 * nm, 1e-3, args=(eps, b, g), xtol=1e-18)
             for b, g in ((b90, gamma), (b60, 0.0))]
    assert sign * (roots[0] - roots[1]) > 0
h_trail = brentq(lambda h: energy_change(h, strain, b60, 0.0)
                 - energy_change(h, strain, b90, gamma), h90, 1000 * nm)
scan = np.geomspace(np.e * r60, 1e4 * nm, 20000)
gap30 = np.min(strain_at(scan, A30, m30, r30, gamma)
               - strain_at(scan, A60, m60, r60, 0.0))
assert gap30 > 0    # in compression, with these inputs, the perfect line comes first

# Sizes of neglected effects, with rough inputs
A_cubic = b90 @ L_cubic @ b90 / (4 * pi)
h_cubic = critical_thickness(strain, A_cubic, m90, r90, gamma)
h_core = [critical_thickness(strain, A90, m90, size(b90) / q, gamma) for q in (1, 4)]
h_gamma = [critical_thickness(strain, A90, m90, r90, q * gamma) for q in (0.5, 2)]
friction = 10e6
gamma_friction = gamma + friction * size(b90)
h_friction = critical_thickness(strain, A90, m90, r90, gamma_friction)
surface_energy = 0.3
step = surface_energy * size(b90)
h_step = critical_thickness(strain, A90, m90, r90 * np.exp(-step / A90), gamma)
thermal = 3e-6 * x_zn * 300
h_thermal = critical_thickness(strain + thermal, A90, m90, r90, gamma)
stiff = 1 + 0.3 * x_zn
h_stiff = critical_thickness(strain, stiff * A90, m90, r90, gamma, stiff * M)
shear = b90 @ stress(strain) @ normal / size(b90)
radius = np.geomspace(r90, 200 * nm, 40000)
loop = (pi * radius * A90 * np.log(radius / r90)
        - pi / 2 * radius**2 * (shear * size(b90) - gamma))
peak = int(np.argmax(loop))
assert 0 < peak < len(radius) - 1
T_growth = 570.0

print(f"Rough lattice constant a = {a/nm:.2f} nm")
print(f"Rough C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Rough fault energy = {gamma*1e3:.0f} mJ/m2; core parameter alpha = {alpha:.1f}")
print(f"Chosen strain = {strain*100:.2f} %; rough full misfit = {full_misfit*100:.0f} %")
print(f"Rough Zn fraction x = {x_zn:.2f}")
print(f"Biaxial modulus M = {M/1e9:.2f} GPa; film stress = {M*strain/1e9:.3f} GPa")
print(f"Average shear modulus = {mu/1e9:.2f} GPa; Poisson ratio = {nu:.3f}")
print(f"Angle phi = {np.degrees(np.arcsin(sinphi)):.2f} deg; sin(phi) = {sinphi:.4f}")
print(f"|b| partial, perfect = {size(b90)/nm:.4f}, {size(b60)/nm:.4f} nm")
print(f"b_m for 90, 30, 60 deg = {m90/nm:.4f}, {m30/nm:.4f}, {m60/nm:.4f} nm")
print(f"r0 partial, perfect = {r90/nm:.4f}, {r60/nm:.4f} nm")
print(f"A for 90, 30, 60 deg = {A90*1e12:.1f}, {A30*1e12:.1f}, {A60*1e12:.1f} pJ/m")
print(f"Misfit work per thickness, 90 deg = {M*strain*m90*1e3:.2f} mJ/m2")
print(f"Fault cost per thickness = {gamma/sinphi*1e3:.2f} mJ/m2")
print(f"Net drive G = {(M*strain*m90-gamma/sinphi)*1e3:.2f} mJ/m2")
print(f"Minimum strain, tension (90 deg) = {eps_min*100:.3f} %")
print(f"Minimum strain, compression (30 deg) = {eps_min30*100:.3f} %")
print(f"Zn fraction at tensile minimum strain = {eps_min/full_misfit:.3f}")
print(f"Upper strain limit of log model = {eps_max*100:.2f} %")
print(f"Thickness at that upper limit = {np.e*r90/nm:.3f} nm")
print(f"h_c 90 deg partial with fault = {h90/nm:.2f} nm")
print(f"h_c 90 deg partial, fault cost omitted = {h90_free/nm:.2f} nm")
print(f"h_c perfect 60 deg = {h60/nm:.2f} nm")
print(f"Compact perfect line favoured over faulted partial above h = {h_trail/nm:.2f} nm")
print(f"Crossover strain = {eps_cross*100:.3f} %; thickness = {h_cross/nm:.2f} nm")
print(f"Compression, same strain: h_c 30 deg = {h30/nm:.2f} nm")
print(f"Compression, least extra strain for 30 deg = {gap30*100:.3f} %")
for eps in (0.0025, 0.005, 0.01, 0.02):
    hp = critical_thickness(eps, A90, m90, r90, gamma)
    hf = critical_thickness(eps, A60, m60, r60, 0.0)
    print(f"Strain {eps*100:.2f} %: h_c partial {hp/nm:.2f}, perfect {hf/nm:.2f} nm")
h_near = critical_thickness(1.01 * eps_min, A90, m90, r90, gamma)
print(f"h_c partial at 1.01 eps_min = {h_near*1e6:.2f} um")
print(f"Cubic line coefficient, 90 deg = {A_cubic*1e12:.1f} pJ/m")
print(f"h_c with cubic line coefficient = {h_cubic/nm:.2f} nm")
print(f"h_c for alpha = 1, 4: {h_core[0]/nm:.2f}, {h_core[1]/nm:.2f} nm")
print(f"h_c for half, double fault energy: {h_gamma[0]/nm:.2f}, {h_gamma[1]/nm:.2f} nm")
print(f"Rough friction stress = {friction/1e6:.0f} MPa; h_c = {h_friction/nm:.2f} nm")
print(f"Minimum strain with friction = {eps_min*gamma_friction/gamma*100:.3f} %")
print(f"Rough surface energy = {surface_energy:.1f} J/m2; step cost = {step*1e12:.1f} pJ/m")
print(f"h_c with surface step = {h_step/nm:.2f} nm")
print(f"Rough thermal strain (300 K change) = {thermal*100:.3f} %; h_c = {h_thermal/nm:.2f} nm")
print(f"Assumed stiffening of all elastic constants = {(stiff-1)*100:.0f} %; h_c = {h_stiff/nm:.2f} nm")
print(f"Resolved shear stress on 90 deg partial = {shear/1e6:.0f} MPa")
print(f"Half-loop estimate: radius = {radius[peak]/nm:.1f} nm")
print(f"Half-loop barrier estimate = {loop[peak]/e_charge:.0f} eV")
print(f"Thermal energy at {T_growth:.0f} K = {k_boltzmann*T_growth/e_charge:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Rough lattice constant a = 0.65 nm
Rough C11, C12, C44 = 54, 37, 20 GPa
Rough fault energy = 10 mJ/m2; core parameter alpha = 2.0
Chosen strain = 1.00 %; rough full misfit = 6 %
Rough Zn fraction x = 0.17
Biaxial modulus M = 40.30 GPa; film stress = 0.403 GPa
Average shear modulus = 14.19 GPa; Poisson ratio = 0.350
Angle phi = 54.74 deg; sin(phi) = 0.8165
|b| partial, perfect = 0.2654, 0.4596 nm
b_m for 90, 30, 60 deg = 0.1532, 0.0766, 0.2298 nm
r0 partial, perfect = 0.1327, 0.2298 nm
A for 90, 30, 60 deg = 122.4, 90.2, 335.0 pJ/m
Misfit work per thickness, 90 deg = 61.74 mJ/m2
Fault cost per thickness = 12.25 mJ/m2
Net drive G = 49.49 mJ/m2
Minimum strain, tension (90 deg) = 0.198 %
Minimum strain, compression (30 deg) = 0.397 %
Zn fraction at tensile minimum strain = 0.033
Upper strain limit of log model = 5.69 %
Thickness at that upper limit = 0.361 nm
h_c 90 deg partial with fault = 10.90 nm
h_c 90 deg partial, fault cost omitted = 8.17 nm
h_c perfect 60 deg = 15.15 nm
Compact perfect line favoured over faulted partial above h = 20.61 nm
Crossover strain = 0.505 %; thickness = 36.22 nm
Compression, same strain: h_c 30 deg = 25.47 nm
Compression, least extra strain for 30 deg = 0.287 %
Strain 0.25 %: h_c partial 296.11, perfect 85.67 nm
Strain 0.50 %: h_c partial 37.01, perfect 36.70 nm
Strain 1.00 %: h_c partial 10.90, perfect 15.15 nm
Strain 2.00 %: h_c partial 3.65, perfect 5.86 nm
h_c partial at 1.01 eps_min = 11.35 um
Cubic line coefficient, 90 deg = 125.3 pJ/m
h_c with cubic line coefficient = 11.24 nm
h_c for alpha = 1, 4: 8.60, 13.06 nm
h_c for half, double fault energy: 9.37, 15.68 nm
Rough friction stress = 10 MPa; h_c = 11.90 nm
Minimum strain with friction = 0.251 %
Rough surface energy = 0.3 J/m2; step cost = 79.6 pJ/m
h_c with surface step = 12.93 nm
Rough thermal strain (300 K change) = 0.015 %; h_c = 10.64 nm
Assumed stiffening of all elastic constants = 5 %; h_c = 10.74 nm
Resolved shear stress on 90 deg partial = 190 MPa
Half-loop estimate: radius = 17.9 nm
Half-loop barrier estimate = 84 eV
Thermal energy at 570 K = 0.049 eV
ALL CHECKS PASSED
```
